# High-frequency gate admittance of a MOS channel grounded at both ends: verification in Python

```python
"""Gate admittance of a MOS channel at zero drain bias, both ends grounded.

Result under test: Y = i w C W L tanh(z)/z, z = sqrt(i w tau), tau = L^2/(4 D),
D = mobility * overdrive. For w tau >> 1, Y -> 2 W sqrt(i w sigma C): phase
45 degrees, magnitude growing as sqrt(w), independent of L.
w: angular frequency, C: gate-channel capacitance per area, L, W: channel
length and width, sigma: sheet conductance. Signals vary as exp(+i w t).
The tests use a nonlinear time-domain simulation and a finite-difference
RC network. All internal quantities are in SI units.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Rough values for a long-channel test device in fully depleted silicon on a
# thick buried oxide, which keeps the coupling to the back plane small
length, width = 10e-6, 10e-6
cet, oxide_thickness, buried_oxide = 3.0e-9, 2.5e-9, 400e-9
mobility, overdrive, temperature = 400e-4, 0.5, 300.0
eps_oxide = 3.9 * sc.epsilon_0
contact_res = 100e-6 / width            # 100 ohm um at each end
overlap_cap = 0.3e-15 / 1e-6 * width    # 0.3 fF/um at each end
gate_sheet_res = 5.0                    # ohm per square
gate_res = gate_sheet_res * width / (3 * length)
mass = 0.19 * sc.m_e

cap_area = eps_oxide / cet
cap_total = cap_area * width * length
charge = cap_area * overdrive
sheet_cond = mobility * charge
diffusivity = sheet_cond / cap_area
tau = length**2 / (4 * diffusivity)
channel_res = length / (sheet_cond * width)
momentum_time = mobility * mass / sc.e
back_cap_area = eps_oxide / buried_oxide


def formula(freq):
    z = np.sqrt(2j * np.pi * freq * tau)
    return 2j * np.pi * freq * cap_total * np.tanh(z) / z


def s_of(freq):
    return math.sqrt(4 * math.pi * freq * tau)


def phase_formula(freq):
    s = s_of(freq)
    return 45 + math.degrees(math.atan(math.sin(s) / math.sinh(s)))


def magnitude_formula(freq):
    s = s_of(freq)
    ratio = (math.cosh(s) - math.cos(s)) / (math.cosh(s) + math.cos(s))
    return cap_total * math.sqrt(2 * math.pi * freq / tau * ratio)


def slope_formula(freq):
    s = s_of(freq)
    top = math.sinh(s) * math.cos(s) + math.cosh(s) * math.sin(s)
    return 0.5 + 0.5 * s * top / (math.cosh(s)**2 - math.cos(s)**2)


def network(freq, chan_length=length, cells=4000, r_contact=1e-6, c_overlap=0.0,
            c_back=0.0, t_inertia=0.0, r_gate=0.0, profile=False):
    """Finite-difference RC network driven by one volt on the gate."""
    w = 2 * np.pi * freq
    dx = chan_length / cells
    link = sheet_cond * width / dx / (1 + 1j * w * t_inertia)
    area = np.full(cells + 1, width * dx)
    area[[0, -1]] *= 0.5
    to_gate = cap_area * area
    to_gate[[0, -1]] += c_overlap
    diagonal = 1j * w * (to_gate + c_back * area) + 2 * link
    diagonal[[0, -1]] += 1 / r_contact - link
    bands = np.full((3, cells + 1), -link, dtype=complex)
    bands[1] = diagonal
    v = solve_banded((1, 1), bands, 1j * w * to_gate)
    if profile:
        return np.linspace(0, chan_length, cells + 1), 1 - v
    y = np.sum(1j * w * to_gate * (1 - v))
    return 1 / (r_gate + 1 / y)


def degrees(y):
    return math.degrees(np.angle(y))


def log_slope(freq, **extra):
    up, down = network(freq * 1.01, **extra), network(freq / 1.01, **extra)
    return math.log(abs(up) / abs(down)) / (2 * math.log(1.01))


def time_domain(freq, amplitude, cells=80, steps=1000, periods=24):
    """Integrate du/dt = (mobility/2) d2(u^2)/dx2 and extract the fundamental."""
    w, dx, dt = 2 * math.pi * freq, length / cells, 1 / (freq * steps)
    factor = mobility / (2 * dx**2)
    u = np.full(cells + 1, overdrive)

    def rate(state, t):
        square = state * state
        r = np.empty_like(state)
        r[1:-1] = factor * (square[2:] - 2 * square[1:-1] + square[:-2])
        r[0] = r[-1] = amplitude * w * math.cos(w * t)
        return r

    fundamental = 0j
    for n in range(steps * periods):
        t = n * dt
        if n >= steps * (periods - 1):
            q = cap_area * width * dx * (u.sum() - 0.5 * (u[0] + u[-1]))
            fundamental += 2 / steps * q * np.exp(-1j * w * t)
        k1 = rate(u, t)
        k2 = rate(u + 0.5 * dt * k1, t + 0.5 * dt)
        k3 = rate(u + 0.5 * dt * k2, t + 0.5 * dt)
        k4 = rate(u + dt * k3, t + dt)
        u = u + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    return 1j * w * fundamental / (-1j * amplitude)


# Nonlinear charge transport against the small-signal formula
f_work = 3e9
y_small = time_domain(f_work, 0.01 * overdrive)
y_large = time_domain(f_work, 0.20 * overdrive)
time_error = abs(y_small / formula(f_work) - 1)
assert time_error < 5e-3  # second-order grid error of the 80-cell mesh

# Network against the closed forms over the whole range
table_freqs = [1e7, 1e8, 3e8, 1e9, 3e9, 1e10]
worst_network = 0.0
for f in table_freqs:
    y = network(f)
    worst_network = max(worst_network, abs(y / formula(f) - 1))
    assert abs(degrees(y) - phase_formula(f)) < 0.01
    assert abs(abs(y) / magnitude_formula(f) - 1) < 1e-4
    assert abs(log_slope(f) - slope_formula(f)) < 1e-3
assert worst_network < 1e-4
grid_shift = abs(network(1e10, cells=2000) / network(1e10) - 1)
assert grid_shift < 1e-4

# High-frequency limit, its independence of length, and penetration depth
f_high = 1e10
limit = 2 * width * np.sqrt(2j * np.pi * f_high * sheet_cond * cap_area)
assert abs(network(f_high) / limit - 1) < 1e-4
assert abs(network(f_high, chan_length=2 * length) / limit - 1) < 2e-4
depth = math.sqrt(2 * diffusivity / (2 * math.pi * f_high))
x, signal = network(f_high, profile=True)
signal_at_depth = np.interp(depth, x, np.abs(signal))
assert abs(signal_at_depth - math.exp(-1)) < 1e-3

# Low-frequency series resistance
f_low = 0.01 / (2 * math.pi * tau)
low_res = (1 / network(f_low)).real
assert abs(low_res / (channel_res / 12) - 1) < 1e-3

# Greatest departure from 45 degrees after the first crossing
s_extreme = brentq(lambda s: math.cos(s) * math.sinh(s)
                   - math.sin(s) * math.cosh(s), 3.5, 4.5)
undershoot = math.degrees(math.atan(math.sin(s_extreme) / math.sinh(s_extreme)))
scan = [degrees(network(s**2 / (4 * math.pi * tau))) - 45
        for s in np.linspace(math.pi, 12, 150)]
assert abs(scan[0]) < 0.01
assert abs(max(np.abs(scan)) - abs(undershoot)) < 0.01
f_cross = math.pi**2 / (4 * math.pi * tau)
f_extreme = s_extreme**2 / (4 * math.pi * tau)

# Neglected circuit elements and carrier inertia
effects = {
    "back plane": dict(c_back=back_cap_area),
    "overlap": dict(c_overlap=overlap_cap),
    "contacts": dict(r_contact=contact_res),
    "gate resistance": dict(r_gate=gate_res),
    "inertia": dict(t_inertia=momentum_time),
}
base_phase = degrees(network(f_work))
shifts = {name: degrees(network(f_work, **extra)) - base_phase
          for name, extra in effects.items()}
assert shifts["back plane"] > 0 and shifts["overlap"] > 0
assert shifts["contacts"] < 0 and shifts["gate resistance"] < 0
assert shifts["inertia"] < 0
everything = {key: val for extra in effects.values() for key, val in extra.items()}
assert abs(degrees(network(f_work, **everything)) - 45) < 5

# Density of states: one subband, two valleys, isotropic in-plane mass
density = charge / sc.e
dos = 2 * mass / (math.pi * sc.hbar**2)
thermal = sc.k * temperature
cap_dos = sc.e**2 * dos * (1 - math.exp(-density / (dos * thermal)))


def tunnel_current(bias):
    """Rough barrier estimate: 3.1 eV, oxide mass 0.4, attempt energy 0.2 eV."""
    barrier = (3.1 - 0.5 * bias * oxide_thickness / cet) * sc.e
    decay = math.sqrt(2 * 0.4 * sc.m_e * barrier) / sc.hbar
    return (cap_area * bias * 0.2 * sc.e / sc.h
            * math.exp(-2 * decay * oxide_thickness))


tunnel_cond = (tunnel_current(overdrive + 0.01)
               - tunnel_current(overdrive - 0.01)) / 0.02 * width * length
hot_ratio = (400 / temperature)**-1.5   # rough phonon-limited exponent

print(f"L = {length*1e6:.1f} um, W = {width*1e6:.1f} um")
print(f"capacitance-equivalent thickness = {cet*1e9:.1f} nm")
print(f"oxide = {oxide_thickness*1e9:.1f} nm, buried oxide = {buried_oxide*1e9:.0f} nm")
print(f"mobility = {mobility*1e4:.0f} cm2/Vs, overdrive = {overdrive:.2f} V")
print(f"temperature = {temperature:.0f} K, mass = {mass/sc.m_e:.2f} m_e")
print(f"C per area = {cap_area*100:.3f} uF/cm2, C W L = {cap_total*1e12:.3f} pF")
print(f"inversion charge = {charge*100:.3f} uC/cm2")
print(f"sheet conductance = {sheet_cond*1e3:.4f} mS, R_ch = {channel_res:.0f} ohm")
print(f"D = {diffusivity*1e4:.1f} cm2/s, tau = {tau*1e9:.3f} ns")
print(f"1/tau = {1/tau:.3e} 1/s, 1/(2 pi tau) = {1e-6/(2*math.pi*tau):.1f} MHz")
print(f"low-frequency series resistance = {low_res:.1f} ohm")
print("f (GHz) | w tau | |Y| (mS) | phase (deg) | log slope")
for f in table_freqs:
    print(f"{f/1e9:.2f} | {2*math.pi*f*tau:.3f} | {abs(formula(f))*1e3:.4f} | "
          f"{degrees(formula(f)):.2f} | {slope_formula(f):.4f}")
print(f"limit law at 10 GHz: |Y| = {abs(limit)*1e3:.4f} mS")
print(f"first 45 deg crossing: {f_cross/1e9:.3f} GHz, w tau = {math.pi**2/2:.3f}")
print(f"largest undershoot: {undershoot:.2f} deg at {f_extreme/1e9:.3f} GHz")
print(f"s at largest undershoot = {s_extreme:.4f}")
print(f"penetration depth at 10 GHz = {depth*1e6:.3f} um")
print(f"signal at that depth / gate signal = {signal_at_depth:.4f}")
print(f"time-domain Y at 3 GHz: {abs(y_small)*1e3:.4f} mS, {degrees(y_small):.2f} deg")
print(f"its relative difference from formula = {time_error:.1e}")
print(f"change of Y for signal of 20% overdrive = {100*abs(y_large/y_small-1):.2f} %")
print(f"network: worst relative difference = {worst_network:.1e}")
print(f"network: shift from 2000 to 4000 cells = {grid_shift:.1e}")
print(f"contact resistance per end = {contact_res:.1f} ohm")
print(f"overlap per end = {overlap_cap*1e15:.1f} fF")
print(f"gate sheet = {gate_sheet_res:.1f} ohm/sq, gate resistance (uniform charging) = {gate_res:.2f} ohm")
print(f"back-plane C / gate C = {back_cap_area/cap_area:.4f}")
print(f"momentum relaxation time = {momentum_time*1e15:.1f} fs")
for name, shift in shifts.items():
    print(f"phase shift at 3 GHz, {name}: {shift:+.3f} deg")
for f in [1e9, 3e9, 1e10, 3e10, 1e11]:
    print(f"all effects, {f/1e9:.0f} GHz: phase {degrees(network(f, **everything)):.2f} deg, "
          f"slope {log_slope(f, **everything):.3f}")
print(f"oxide field = {charge/eps_oxide*1e-8:.2f} MV/cm")
print(f"tunnel current (rough) = {tunnel_current(overdrive)*1e-4:.0e} A/cm2")
print(f"tunnel conductance / |Y| at 3 GHz (rough) = {tunnel_cond/abs(formula(f_work)):.0e}")
print(f"density-of-states share of 1/C = {100*cap_area/cap_dos:.1f} %")
print(f"D at 400 K / D at 300 K (rough) = {hot_ratio:.2f}")
print(f"equivalent thickness / depth at 10 GHz = {cet/depth:.4f}")
print("all good")
```

Output:

```
L = 10.0 um, W = 10.0 um
capacitance-equivalent thickness = 3.0 nm
oxide = 2.5 nm, buried oxide = 400 nm
mobility = 400 cm2/Vs, overdrive = 0.50 V
temperature = 300 K, mass = 0.19 m_e
C per area = 1.151 uF/cm2, C W L = 1.151 pF
inversion charge = 0.576 uC/cm2
sheet conductance = 0.2302 mS, R_ch = 4344 ohm
D = 200.0 cm2/s, tau = 1.250 ns
1/tau = 8.000e+08 1/s, 1/(2 pi tau) = 127.3 MHz
low-frequency series resistance = 362.0 ohm
f (GHz) | w tau | |Y| (mS) | phase (deg) | log slope
0.01 | 0.079 | 0.0723 | 88.50 | 0.9990
0.10 | 0.785 | 0.6910 | 75.57 | 0.9133
0.30 | 2.356 | 1.6063 | 55.80 | 0.5684
1.00 | 7.854 | 2.6483 | 43.41 | 0.3936
3.00 | 23.562 | 4.4620 | 45.07 | 0.5099
10.00 | 78.540 | 8.1606 | 45.00 | 0.5000
limit law at 10 GHz: |Y| = 8.1607 mS
first 45 deg crossing: 0.628 GHz, w tau = 4.935
largest undershoot: -1.60 deg at 0.982 GHz
s at largest undershoot = 3.9266
penetration depth at 10 GHz = 0.798 um
signal at that depth / gate signal = 0.3679
time-domain Y at 3 GHz: 4.4620 mS, 45.17 deg
its relative difference from formula = 1.8e-03
change of Y for signal of 20% overdrive = 0.27 %
network: worst relative difference = 2.5e-06
network: shift from 2000 to 4000 cells = 7.4e-06
contact resistance per end = 10.0 ohm
overlap per end = 3.0 fF
gate sheet = 5.0 ohm/sq, gate resistance (uniform charging) = 1.67 ohm
back-plane C / gate C = 0.0075
momentum relaxation time = 43.2 fs
phase shift at 3 GHz, back plane: +1.444 deg
phase shift at 3 GHz, overlap: +1.008 deg
phase shift at 3 GHz, contacts: -0.891 deg
phase shift at 3 GHz, gate resistance: -0.300 deg
phase shift at 3 GHz, inertia: -0.023 deg
all effects, 1 GHz: phase 44.13 deg, slope 0.404
all effects, 3 GHz: phase 46.26 deg, slope 0.521
all effects, 10 GHz: phase 47.02 deg, slope 0.520
all effects, 30 GHz: phase 48.07 deg, slope 0.533
all effects, 100 GHz: phase 49.33 deg, slope 0.552
oxide field = 1.67 MV/cm
tunnel current (rough) = 3e-05 A/cm2
tunnel conductance / |Y| at 3 GHz (rough) = 3e-08
density-of-states share of 1/C = 7.8 %
D at 400 K / D at 300 K (rough) = 0.65
equivalent thickness / depth at 10 GHz = 0.0038
all good
```
